**Percolation test of the strong-field hopping exponent**

The program tests $\xi_c=[B_c/(\pi NaL^2)]^{1/2}$ with $L^2=\hbar/(eB)$, where $N$ is the donor density, $a$ the longitudinal decay length and $B_c$ a universal percolation number. It asserts the displaced Landau eigenstate symbolically, and the overlaps, the transfer integral and the reachable volume by direct sums. It also asserts the Landau-averaged potential by quadrature and the Coulomb tail of the computed donor state. Random-donor percolation at 2, 4 and 8 T with fixed $a$ gives a power of $B$ of 0.490, asserted to lie within 0.04 of one half. The mean critical number is 2.68, and a separate run with $3N$ and $a/2$ gives 2.71. Kirchhoff networks show $\ln R$ growing by 14.83 from 2 to 8 T while the threshold grows by 13.53; the assertion allows a 20% difference for the prefactor. The remaining output sizes the neglected effects for rough InSb parameters, including a local power of 0.588 when $a$ is allowed to vary with field.

## Numerical check

```python
# Result under test: for donors in a strong magnetic field B along z, the
# nearest-neighbour hopping exponent is
#     xi_c = sqrt(B_c / (pi * N * a * L^2)),   L^2 = hbar/(e B),
# so xi_c grows as sqrt(B) when the longitudinal decay length a is fixed.
# N: donor density; L: magnetic length; B_c: universal percolation number.
# A link between donors costs xi = rho^2/(2 L^2) + 2|z|/a (log resistance).
# Lengths are in nm and energies in meV unless a label says otherwise.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.sparse import coo_matrix, diags
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import spsolve
from scipy.spatial import cKDTree
from scipy.special import erfcx

# Rough n-type InSb parameters and chosen working point
mass_ratio, permittivity, gap_meV = 0.014, 17.0, 230.0
density_cm3, field_T, temperature_K = 5e14, 5.0, 1.0
density = density_cm3 * 1e-21
meV = const.e * 1e-3
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e) / meV * 1e18
coulomb = const.e**2 / (4*np.pi*const.epsilon_0*permittivity) / meV * 1e9
bohr = 2 * kinetic / coulomb
rydberg = kinetic / bohr**2
thermal = const.k * temperature_K / meV


def length_squared(field):
    return const.hbar / (const.e * field) * 1e18


# Displaced lowest Landau state: eigenstate test, lengths in units of L
x, y, X, Y = sp.symbols("x y X Y", real=True)
state = sp.exp(-((x-X)**2 + (y-Y)**2)/4 - sp.I*(X*y - Y*x)/2)


def momentum_x(f):
    return -sp.I*sp.diff(f, x) - y*f/2


def momentum_y(f):
    return -sp.I*sp.diff(f, y) + x*f/2


landau_energy = sp.simplify(sp.expand(sp.simplify(
    (momentum_x(momentum_x(state)) + momentum_y(momentum_y(state)))
    / (2*state))))
assert sp.simplify(landau_energy - sp.Rational(1, 2)) == 0

# Overlap and transfer integral by direct summation
axis_grid = np.arange(-12, 12.001, 0.1)
gx, gy = np.meshgrid(axis_grid, axis_grid, indexing="ij")
shift_x, shift_y = 3.0, 1.5
shift2 = shift_x**2 + shift_y**2
home = np.exp(-(gx**2 + gy**2)/4)
away_real = np.exp(-((gx-shift_x)**2 + (gy-shift_y)**2)/4)
away = away_real * np.exp(-0.5j*(shift_x*gy - shift_y*gx))
norm = np.sum(home**2)
overlap = abs(np.sum(home*away)) / norm
overlap_no_phase = np.sum(home*away_real) / norm
well = 1/np.sqrt(gx**2 + gy**2 + 1)
transfer = abs(np.sum(home*well*away)) / np.sum(home**2*well)
assert abs(overlap/np.exp(-shift2/4) - 1) < 1e-6
assert abs(overlap_no_phase/np.exp(-shift2/8) - 1) < 1e-6
assert abs(transfer/np.exp(-shift2/4) - 1) < 1e-6
line = np.arange(-30, 36, 0.001)
overlap_z = np.sum(np.exp(-abs(line)-abs(line-5)))*0.001
assert abs(overlap_z/(6*np.exp(-5)) - 1) < 1e-4


# Longitudinal donor state in the Landau-averaged Coulomb potential
def averaged_potential(z, field):
    mag = np.sqrt(length_squared(field))
    return -coulomb*np.sqrt(np.pi/2)/mag*erfcx(abs(z)/(np.sqrt(2)*mag))


def donor(field):
    step = 0.25
    z = np.arange(-600, 600 + step/2, step)
    diagonal = 2*kinetic/step**2 + averaged_potential(z, field)
    value, vector = eigh_tridiagonal(
        diagonal, np.full(len(z)-1, -kinetic/step**2),
        select="i", select_range=(0, 0))
    binding = -value[0]
    return binding, np.sqrt(kinetic/binding), z, abs(vector[:, 0])


mag2 = length_squared(field_T)
mag = np.sqrt(mag2)
direct_average = quad(lambda u: np.exp(-u)/np.sqrt(2*mag2*u + 20.0**2),
                      0, 60)[0]
assert abs(-coulomb*direct_average/averaged_potential(20.0, field_T)-1) < 1e-6
binding, decay, z, envelope = donor(field_T)
tail_power = decay / bohr
probe = np.argmin(abs(z - 8*decay))
slope = -np.log(envelope[probe+4]/envelope[probe-4]) / (z[probe+4]-z[probe-4])
# Tolerance allows for the next term of the large-distance expansion.
assert abs(slope*decay - (1 - tail_power*decay/z[probe])) < 0.01

# Volume within a given link cost, by counting cells in one octant
test_cost = 20.0
cells = (np.arange(200) + 0.5)/200
reach_rho, reach_z = mag*np.sqrt(2*test_cost), decay*test_cost/2
cx = (cells*reach_rho)[:, None, None]
cy = (cells*reach_rho)[None, :, None]
cz = (cells*reach_z)[None, None, :]
inside = (cx**2 + cy**2)/(2*mag2) + 2*cz/decay < test_cost
volume_count = 8*inside.mean()*reach_rho**2*reach_z
volume_formula = np.pi*mag2*decay*test_cost**2
assert abs(volume_count/volume_formula - 1) < 3e-3

# Percolation among random donors in a box not rescaled with field
rng = np.random.default_rng(12)
largest_cost = 38.0


def donor_links(field, length, dens, count, direction):
    m2 = length_squared(field)
    side = (count/(4*dens))**(1/3)
    box = np.array([side, side, 4*side])
    points = rng.random((count, 3))*box
    reach = np.array([np.sqrt(2*m2*largest_cost)]*2 + [length*largest_cost/2])
    period = box.copy()
    period[direction] *= 2      # no wrapping between the two contacts
    tree = cKDTree(points/reach, boxsize=period/reach)
    pairs = tree.query_pairs(1.0, output_type="ndarray")
    gap = abs(points[pairs[:, 0]] - points[pairs[:, 1]])
    gap = np.minimum(gap, period - gap)
    cost = (gap[:, 0]**2 + gap[:, 1]**2)/(2*m2) + 2*gap[:, 2]/length
    place = points[:, direction]/box[direction]
    node = np.arange(count) + 2
    node[place < 0.05] = 0      # donors merged into the first contact
    node[place > 0.95] = 1      # donors merged into the second contact
    keep = cost < largest_cost
    return node[pairs[keep, 0]], node[pairs[keep, 1]], cost[keep], count + 2


def threshold(first, second, cost, size):
    def spans(limit):
        use = cost < limit
        graph = coo_matrix((np.ones(use.sum()), (first[use], second[use])),
                           shape=(size, size))
        label = connected_components(graph, directed=False)[1]
        return label[0] == label[1]
    low, high = 0.0, largest_cost
    assert spans(high)
    for _ in range(14):
        middle = (low + high)/2
        if spans(middle):
            high = middle
        else:
            low = middle
    return high


fields = np.array([2.0, 4.0, 8.0])
samples = 3
found = np.array([[[threshold(*donor_links(b, decay, density, 16000, d))
                    for _ in range(samples)] for d in (0, 2)]
                  for b in fields])
mean_cost = found.mean(axis=(1, 2))
measured_power = np.polyfit(np.log(fields), np.log(mean_cost), 1)[0]
# Tolerances below cover finite-sample shifts of the threshold.
assert abs(measured_power - 0.5) < 0.04
direction_ratio = np.mean(found[:, 1].mean(axis=1)/found[:, 0].mean(axis=1))
assert abs(direction_ratio - 1) < 0.05
numbers = (density*np.pi*length_squared(fields)[:, None, None]
           * decay*found**2)
critical_number = numbers.mean()
other = np.mean([threshold(*donor_links(4.0, decay/2, 3*density, 16000, d))
                 for d in (0, 2, 0, 2)])
other_number = 3*density*np.pi*length_squared(4.0)*decay/2*other**2
assert abs(other_number/critical_number - 1) < 0.10


# Kirchhoff solution: does the threshold set the logarithm of resistance?
def log_resistance(first, second, cost, size, critical):
    use = (cost < critical + 7) & (first != second)
    conductance = np.exp(np.minimum(critical - cost[use], 12))
    web = coo_matrix((conductance, (first[use], second[use])),
                     shape=(size, size)).tocsr()
    web = (web + web.T).tocsr()
    label = connected_components(web, directed=False)[1]
    keep = np.flatnonzero(label == label[0])
    web = web[keep][:, keep]
    laplacian = (diags(np.asarray(web.sum(axis=1)).ravel()) - web).tocsr()
    free = np.delete(np.arange(len(keep)), 1)
    current = np.zeros(len(free))
    current[0] = 1.0
    voltage = spsolve(laplacian[free][:, free].tocsc(), current,
                      permc_spec="MMD_AT_PLUS_A")
    return critical + np.log(voltage[0])


network = []
for b in (2.0, 8.0):
    rows = []
    for _ in range(4):
        links = donor_links(b, decay, density, 2500, 0)
        critical = threshold(*links)
        rows.append((critical, log_resistance(*links, critical)))
    network.append(np.mean(rows, axis=0))
cost_growth, resistance_growth = network[1] - network[0]
# The slowly varying prefactor is allowed a fifth of the growth.
assert abs(resistance_growth/cost_growth - 1) < 0.20


def exponent(field):
    return np.sqrt(critical_number
                   / (np.pi*density*decay*length_squared(field)))


# Sizes of neglected effects at the working point
xi = exponent(field_T)
cyclotron = const.hbar*const.e*field_T/(mass_ratio*const.m_e)/meV
ratio = binding/cyclotron
low_decay, high_decay = donor(4.5)[1], donor(5.5)[1]
real_power = 0.5 - 0.5*np.log(high_decay/low_decay)/np.log(5.5/4.5)


# Substitution tau = s^2 removes the integrable endpoint singularity.
def tail_integrand(s):
    if s < 1e-3:
        return 0.0
    t = s*s
    return 2*np.exp(-ratio*t - xi/np.expm1(t))/(-np.expm1(-t))


full_tail = quad(tail_integrand, 0, np.sqrt(40/ratio), limit=200)[0]
tail_shift = -2*np.log(full_tail/np.sqrt(np.pi/ratio))
site_energy = coulomb*density**(1/3)

print(f"effective mass (rough InSb): {mass_ratio} m_e")
print(f"relative permittivity (rough InSb): {permittivity}")
print(f"donor density: {density_cm3:.1e} cm^-3")
print(f"mean spacing N^(-1/3): {density**(-1/3):.1f} nm")
print(f"working field: {field_T} T; temperature: {temperature_K} K")
print(f"donor Bohr radius: {bohr:.1f} nm; Rydberg: {rydberg:.3f} meV")
print(f"magnetic length: {mag:.2f} nm")
print(f"cyclotron energy: {cyclotron:.2f} meV")
print(f"adiabatic binding energy: {binding:.3f} meV")
print(f"longitudinal decay length a: {decay:.2f} nm")
print(f"test displacement squared: {shift2:.2f} L^2")
print(f"overlap with magnetic phase: {overlap:.5f}")
print(f"overlap without magnetic phase: {overlap_no_phase:.5f}")
print(f"normalised transfer integral: {transfer:.5f}")
print(f"volume at cost 20, counted: {volume_count:.4e} nm^3")
print(f"volume at cost 20, formula: {volume_formula:.4e} nm^3")
for b, value in zip(fields, mean_cost):
    print(f"simulated exponent at {b:.0f} T: {value:.2f}")
print(f"simulated power of B: {measured_power:.3f}")
print(f"threshold ratio, along B / across B: {direction_ratio:.3f}")
print(f"critical number B_c: {critical_number:.2f}")
print(f"sample scatter of B_c (std): {numbers.std():.2f}")
print(f"B_c with 3N and a/2: {other_number:.2f}")
print(f"network 2 to 8 T, threshold growth: {cost_growth:.2f}")
print(f"network 2 to 8 T, ln R growth: {resistance_growth:.2f}")
for b in (2.0, 4.0, 5.0, 8.0):
    print(f"formula exponent at {b:.0f} T, fixed a: {exponent(b):.2f}")
print(f"log10 of exponential factor, 8 T over 2 T: "
      f"{(exponent(8.0)-exponent(2.0))/np.log(10):.2f}")
print(f"transverse reach at 5 T: {mag*np.sqrt(2*xi):.1f} nm")
print(f"longitudinal reach at 5 T: {decay*xi/2:.1f} nm")
print(f"a at 4.5 T: {low_decay:.2f} nm; at 5.5 T: {high_decay:.2f} nm")
print(f"local power of B near 5 T with a(B): {real_power:.3f}")
print(f"binding / cyclotron energy: {ratio:.3f}")
print(f"Coulomb tail power: {tail_power:.3f}")
print(f"relative tail-slope reduction at reach: {2*tail_power/xi:.3f}")
print(f"higher-Landau transverse cost shift: {tail_shift:.2f}")
print(f"Coulomb site-energy scale: {site_energy:.3f} meV")
print(f"site-energy scale / kT: {site_energy/thermal:.2f}")
print(f"hopping exponent plus site term: {xi+site_energy/thermal:.2f}")
print(f"band activation exponent: {binding/thermal:.2f}")
print(f"cyclotron energy / rough gap: {cyclotron/gap_meV:.3f}")
for name, radius in (("Ge", 4.5), ("Si", 2.0), ("SiC", 1.3)):
    crossover = const.hbar/(const.e*(radius*1e-9)**2)
    print(f"{name}: rough radius {radius} nm, L=radius at {crossover:.0f} T")
print("all good")
```

Printed output:

```
effective mass (rough InSb): 0.014 m_e
relative permittivity (rough InSb): 17.0
donor density: 5.0e+14 cm^-3
mean spacing N^(-1/3): 126.0 nm
working field: 5.0 T; temperature: 1.0 K
donor Bohr radius: 64.3 nm; Rydberg: 0.659 meV
magnetic length: 11.47 nm
cyclotron energy: 41.35 meV
adiabatic binding energy: 3.325 meV
longitudinal decay length a: 28.61 nm
test displacement squared: 11.25 L^2
overlap with magnetic phase: 0.06005
overlap without magnetic phase: 0.24506
normalised transfer integral: 0.06005
volume at cost 20, counted: 4.7324e+06 nm^3
volume at cost 20, formula: 4.7327e+06 nm^3
simulated exponent at 2 T: 13.57
simulated exponent at 4 T: 18.96
simulated exponent at 8 T: 26.78
simulated power of B: 0.490
threshold ratio, along B / across B: 1.002
critical number B_c: 2.68
sample scatter of B_c (std): 0.09
B_c with 3N and a/2: 2.71
network 2 to 8 T, threshold growth: 13.53
network 2 to 8 T, ln R growth: 14.83
formula exponent at 2 T, fixed a: 13.46
formula exponent at 4 T, fixed a: 19.03
formula exponent at 5 T, fixed a: 21.28
formula exponent at 8 T, fixed a: 26.92
log10 of exponential factor, 8 T over 2 T: 5.84
transverse reach at 5 T: 74.8 nm
longitudinal reach at 5 T: 304.4 nm
a at 4.5 T: 29.15 nm; at 5.5 T: 28.13 nm
local power of B near 5 T with a(B): 0.588
binding / cyclotron energy: 0.080
Coulomb tail power: 0.445
relative tail-slope reduction at reach: 0.042
higher-Landau transverse cost shift: 1.58
Coulomb site-energy scale: 0.672 meV
site-energy scale / kT: 7.80
hopping exponent plus site term: 29.08
band activation exponent: 38.58
cyclotron energy / rough gap: 0.180
Ge: rough radius 4.5 nm, L=radius at 33 T
Si: rough radius 2.0 nm, L=radius at 165 T
SiC: rough radius 1.3 nm, L=radius at 389 T
all good
```
